**Helium hyperpolarizability by coupled Hartree-Fock and full CI**

The program computes the static $\gamma$ of helium, defined by $E(F)=E_0-\alpha F^2/2-\gamma F^4/24-\dots$, where $F$ is the field and $\alpha$ the polarizability. Coupled Hartree-Fock gives 36.034 atomic units, and full CI with orbitals up to $l=5$ gives 43.170, of which 18.317 comes from the S channel and 24.853 from the D channel. The full CI channels refer to the total $L$ of two-electron states, while the Hartree-Fock channels refer to the $l$ of the second-order orbital, with a separate pair term. In a small Gaussian basis, the program asserts that the perturbation formulas agree with finite-field energies for both methods. It also asserts that the D share agrees with a projection by an explicit $L^2$ operator, and that Hartree-Fock without d functions gives the pair term plus the s channel. Further assertions compare two radial bases and require the final values to lie within 0.5 of 36 and 0.2 of 43.1. The full CI sequence is still falling slightly at $l=5$, so the output approaches the basis limit without fixing it.

## Check in Python

```python
# Static second hyperpolarizability gamma of helium, in atomic units.
# Definition: E(F) = E0 - alpha F^2/2 - gamma F^4/24 - ..., H(F) = H0 + F(z1+z2).
# Result under test: coupled Hartree-Fock gives gamma near 36; full CI approaches
# 43.1. Full CI splits by total L of the even intermediate states (S and D);
# Hartree-Fock splits by l of the second-order orbital, plus a phi1-phi1 pair term.
# u_l(r) are orthonormal radial functions, R^k Slater integrals, lmax highest l.
from functools import lru_cache
from itertools import product
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.linalg import block_diag, eigh
from scipy.special import eval_genlaguerre
from sympy.physics.wigner import wigner_3j, wigner_6j
from pyscf import gto, scf

CHARGE = 2.0

# ---------- radial grid: Gauss-Legendre nodes on consecutive intervals ----------
edges = np.array([0, .1, .25, .5, 1, 1.5, 2.25, 3, 4, 5, 6.5, 8, 10, 12,
                  15, 18, 22, 27, 33, 40], dtype=float)
order = 14
nodes, node_weights = legendre.leggauss(order)
cardinal = np.linalg.inv(legendre.legvander(nodes, order - 1))
slope_ref = legendre.legval(nodes, legendre.legder(cardinal)).T
integral_ref = legendre.legval(nodes, legendre.legint(cardinal, lbnd=-1)).T
half = np.diff(edges) / 2
middle = (edges[1:] + edges[:-1]) / 2
r = (middle[:, None] + half[:, None] * nodes).ravel()
w = (half[:, None] * node_weights).ravel()
slope = block_diag(*[slope_ref / s for s in half])
element = np.repeat(np.arange(len(half)), order)
inner = block_diag(*[integral_ref * s for s in half])
inner = inner + np.where(element[:, None] > element[None, :], w[None, :], 0.0)


@lru_cache(None)
def kernel(k):
    """Matrix that turns a radial density into its multipole-k potential."""
    below = r[:, None] ** (-k - 1.0) * inner * r[None, :] ** float(k)
    above = r[:, None] ** float(k) * (w - inner) * r[None, :] ** (-k - 1.0)
    return below + above


@lru_cache(None)
def three_j(a, b, c):
    return float(wigner_3j(a, b, c, 0, 0, 0))


@lru_cache(None)
def six_j(*momenta):
    return float(wigner_6j(*momenta))


def reduced(l, k, lp):
    """Reduced matrix element of the normalized spherical harmonic C^k."""
    return (-1) ** l * np.sqrt((2*l + 1) * (2*lp + 1)) * three_j(l, k, lp)


def make_atom(raw_functions):
    """Orthonormalize the radial functions and build one-electron matrices."""
    atom = {"u": [], "h": [], "potential": {}}
    for l, f in enumerate(raw_functions):
        f = f / np.sqrt((f * f) @ w)[:, None]
        u = np.linalg.solve(np.linalg.cholesky((f * w) @ f.T), f)
        du = u @ slope.T
        h = 0.5 * (du * w) @ du.T
        h += (u * w * (l * (l + 1) / (2 * r**2) - CHARGE / r)) @ u.T
        atom["u"].append(u)
        atom["h"].append((h + h.T) / 2)
    return atom


def laguerre_atom(count, zeta, lmax):
    x = 2 * zeta * r
    return make_atom([np.array([x**(l + 1) * np.exp(-x / 2)
                                * eval_genlaguerre(n, 2*l + 2, x)
                                for n in range(count)]) for l in range(lmax + 1)])


def density(atom, l, lp):
    return (atom["u"][l][:, None, :] * atom["u"][lp][None]).reshape(-1, len(r))


def slater(atom, l1, l2, l3, l4, k):
    """R^k[a,b,c,d]: electron 1 has the pair (l1 a, l2 b), electron 2 (l3 c, l4 d)."""
    key = (l3, l4, k)
    if key not in atom["potential"]:
        atom["potential"][key] = density(atom, l3, l4) @ kernel(k).T
    value = (density(atom, l1, l2) * w) @ atom["potential"][key].T
    return value.reshape([len(atom["u"][l]) for l in (l1, l2, l3, l4)])


# ---------- full CI in coupled pairs of total angular momentum L ----------
def sector(atom, L, lmax):
    size = [len(u) for u in atom["u"]]
    blocks = [(a, b) for a in range(lmax + 1) for b in range(lmax + 1)
              if abs(a - b) <= L <= a + b and (a + b + L) % 2 == 0]
    start, total = {}, 0
    for a, b in blocks:
        start[a, b] = total
        total += size[a] * size[b]
    full = np.zeros((total, total))
    partner = np.zeros(total, dtype=int)
    top = np.zeros(total, dtype=int)
    for p, (l1, l2) in enumerate(blocks):
        n12 = size[l1] * size[l2]
        rows = slice(start[l1, l2], start[l1, l2] + n12)
        swapped = np.arange(n12).reshape(size[l2], size[l1]).T.ravel()
        partner[rows] = start[l2, l1] + swapped
        top[rows] = max(l1, l2)
        for l3, l4 in blocks[p:]:
            n34 = size[l3] * size[l4]
            cols = slice(start[l3, l4], start[l3, l4] + n34)
            block = np.zeros((n12, n34))
            if (l1, l2) == (l3, l4):
                block += np.kron(atom["h"][l1], np.eye(size[l2]))
                block += np.kron(np.eye(size[l1]), atom["h"][l2])
            for k in range(max(abs(l1 - l3), abs(l2 - l4)),
                           min(l1 + l3, l2 + l4) + 1, 2):
                angular = ((-1) ** (l2 + l3 + L) * six_j(l1, l2, L, l4, l3, k)
                           * reduced(l1, k, l3) * reduced(l2, k, l4))
                radial = slater(atom, l1, l3, l2, l4, k).transpose(0, 2, 1, 3)
                block += angular * radial.reshape(n12, n34)
            full[rows, cols] = block
            full[cols, rows] = block.T
    keep = np.where(np.arange(total) <= partner)[0]
    mate = partner[keep]
    scale = np.where(keep == mate, 0.5, np.sqrt(0.5))
    H = 2 * np.outer(scale, scale) * (full[np.ix_(keep, keep)]
                                      + full[np.ix_(keep, mate)])
    return {"L": L, "H": (H + H.T) / 2, "blocks": blocks, "start": start,
            "total": total, "keep": keep, "mate": mate, "scale": scale,
            "top": top[keep]}


def dipole(atom, left, right):
    """Matrix of z1+z2 between exchange-symmetric pair states, M = 0."""
    L, K = left["L"], right["L"]
    z1 = np.zeros((left["total"], right["total"]))
    for l1, l2 in left["blocks"]:
        for l3, l4 in right["blocks"]:
            if l2 != l4 or abs(l1 - l3) != 1:
                continue
            angular = ((-1) ** (L + l1 + l2 + K + 1) * three_j(L, 1, K)
                       * np.sqrt((2*L + 1) * (2*K + 1))
                       * six_j(l1, L, l2, K, l3, 1) * reduced(l1, 1, l3))
            radial = (atom["u"][l1] * w * r) @ atom["u"][l3].T
            part = angular * np.kron(radial, np.eye(len(atom["u"][l2])))
            i, j = left["start"][l1, l2], right["start"][l3, l4]
            z1[i:i + part.shape[0], j:j + part.shape[1]] = part
    summed = sum(z1[np.ix_(left[a], right[b])]
                 for a in ("keep", "mate") for b in ("keep", "mate"))
    return 2 * np.outer(left["scale"], right["scale"]) * summed


def full_ci(atom, lmax_values):
    S, P, D = [sector(atom, L, max(lmax_values)) for L in (0, 1, 2)]
    ps, dp = dipole(atom, P, S), dipole(atom, D, P)
    results = {}
    for lmax in lmax_values:
        s, p, d = [np.where(q["top"] <= lmax)[0] for q in (S, P, D)]
        energies, states = eigh(S["H"][np.ix_(s, s)])
        e0, ground = energies[0], states[:, 0]
        v_ps, v_dp = ps[np.ix_(p, s)], dp[np.ix_(d, p)]
        source = v_ps @ ground
        first = -np.linalg.solve(P["H"][np.ix_(p, p)] - e0*np.eye(len(p)), source)
        e2, norm = source @ first, first @ first
        to_s = states.T @ (v_ps.T @ first)
        s_sum = 24 * np.sum(to_s[1:]**2 / (energies[1:] - e0))
        to_d = v_dp @ first
        d_sum = 24 * to_d @ np.linalg.solve(
            D["H"][np.ix_(d, d)] - e0*np.eye(len(d)), to_d)
        ren = 24 * e2 * norm
        results[lmax] = {"E": e0, "alpha": -2*e2, "norm": norm, "Ssum": s_sum,
                         "ren": ren, "S": s_sum + ren, "D": d_sum,
                         "gamma": s_sum + ren + d_sum}
    return results


# ---------- coupled Hartree-Fock in s, p, d orbitals with m = 0 ----------
def coupled_hf(atom):
    ends = np.cumsum([0] + [len(atom["u"][l]) for l in range(3)])
    part = [slice(ends[l], ends[l + 1]) for l in range(3)]
    n = ends[-1]

    def angle(l, k, lp):
        return np.sqrt((2*l + 1) * (2*lp + 1)) * three_j(l, k, lp)**2

    G = np.zeros((n, n, n, n))
    for a, b, c, d in product(range(3), repeat=4):
        if (a + b + c + d) % 2 == 0:
            for k in range(max(abs(a-b), abs(c-d)), min(a+b, c+d) + 1, 2):
                G[part[a], part[b], part[c], part[d]] += (
                    angle(a, k, b) * angle(c, k, d) * slater(atom, a, b, c, d, k))
    h = block_diag(*atom["h"][:3])
    z = np.zeros((n, n))
    for l in (0, 1):
        block = angle(l, 1, l+1) * (atom["u"][l] * w * r) @ atom["u"][l+1].T
        z[part[l], part[l+1]] = block
        z[part[l+1], part[l]] = block.T

    def J(a, b):
        return (G.reshape(n*n, n*n) @ np.outer(a, b).ravel()).reshape(n, n)

    phi0 = eigh(h)[1][:, 0]
    for _ in range(80):
        previous = phi0
        levels, orbitals = eigh(h + J(phi0, phi0))
        phi0 = orbitals[:, 0] * np.sign(orbitals[:, 0] @ previous)
    assert np.linalg.norm(phi0 - previous) < 1e-9
    j0 = J(phi0, phi0)
    e0 = 2 * phi0 @ h @ phi0 + phi0 @ j0 @ phi0
    project = np.eye(n) - np.outer(phi0, phi0)
    exchange = np.einsum("ikjl,k,l->ij", G, phi0, phi0, optimize=True)
    response = project @ (h + j0 - levels[0]*np.eye(n) + 2*exchange) @ project
    response += np.outer(phi0, phi0)
    phi1 = -np.linalg.solve(response, project @ z @ phi0)
    n1 = phi1 @ phi1
    j11 = J(phi1, phi1)
    b = z @ phi1 - n1 * j0 @ phi0 + j11 @ phi0 + 2 * J(phi0, phi1) @ phi1
    phi2 = -np.linalg.solve(response, project @ b)
    pair = 2*n1 * phi1 @ h @ phi1 + phi1 @ j11 @ phi1 - e0 * n1**2
    out = {"E": e0, "eps": levels[0], "alpha": -4 * phi0 @ z @ phi1, "n1": n1,
           "pair": -24 * pair, "s": -48 * phi2[part[0]] @ b[part[0]],
           "d": -48 * phi2[part[2]] @ b[part[2]]}
    out["gamma"] = out["pair"] + out["s"] + out["d"]
    return out


# ---------- independent road: Gaussian integrals and finite fields ----------
exponents = [[40.0, 10.0, 3.0, 1.0, 0.35, 0.12], [3.0, 1.0, 0.35, 0.12], [1.0, 0.3]]
fields = np.array([0.0, 0.02, 0.03, 0.04, 0.05])


def molecule(lmax):
    shells = [[l, [a, 1.0]] for l in range(lmax + 1) for a in exponents[l]]
    return gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)


def field_coefficients(energies):
    """alpha and gamma from energies at several field strengths."""
    powers = fields[1:, None] ** np.array([2, 4, 6, 8])
    c = np.linalg.solve(powers, np.array(energies[1:]) - energies[0])
    return -2 * c[0], -24 * c[1]


def rhf_field(lmax):
    mol = molecule(lmax)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    z = mol.intor("int1e_r")[2]
    energies = []
    for F in fields:
        mf = scf.RHF(mol)
        matrix = core + F * z
        mf.get_hcore = lambda *args, m=matrix: m
        mf.init_guess = "1e"
        mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
        energies.append(mf.kernel())
        assert mf.converged
    return field_coefficients(energies)


def brute_force_ci():
    """Uncoupled two-electron product basis; L^2 is applied as an operator."""
    mol = molecule(2)
    X = np.linalg.inv(np.linalg.cholesky(mol.intor("int1e_ovlp"))).T
    h = X.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
    z = X.T @ mol.intor("int1e_r")[2] @ X
    rotations = [X.T @ m @ X for m in mol.intor("int1e_cg_irxp", comp=3)]
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), X, X, X, X,
                    optimize=True)
    n = len(h)
    one = np.eye(n)
    H = np.kron(h, one) + np.kron(one, h)
    H += eri.transpose(0, 2, 1, 3).reshape(n*n, n*n)
    V = np.kron(z, one) + np.kron(one, z)
    energies = [eigh(H + F*V, eigvals_only=True, subset_by_index=[0, 0])[0]
                for F in fields]
    levels, states = eigh(H)
    to_p = states.T @ (V @ states[:, 0])
    first = -states[:, 1:] @ (to_p[1:] / (levels[1:] - levels[0]))
    image = (V @ first).reshape(n, n)

    def l_squared(Y):
        total = np.zeros_like(Y)
        for m in rotations:
            once = m @ Y + Y @ m.T
            total -= m @ once + once @ m.T
        return total

    d_image = l_squared(image) / 6
    leak = np.linalg.norm(l_squared(d_image) - 6*d_image) / np.linalg.norm(image)
    overlap = states.T @ d_image.ravel()
    d_share = 24 * np.sum(overlap[1:]**2 / (levels[1:] - levels[0]))
    return energies[0], field_coefficients(energies), d_share, leak


gauss = make_atom([np.array([r**(l + 1) * np.exp(-a * r**2) for a in exponents[l]])
                   for l in range(3)])
gauss_ci = full_ci(gauss, [2])[2]
gauss_hf = coupled_hf(gauss)
brute_e, (brute_alpha, brute_gamma), brute_d, leak = brute_force_ci()
rhf_alpha, rhf_gamma = rhf_field(2)
_, rhf_gamma_no_d = rhf_field(1)

assert abs(gauss_ci["E"] - brute_e) < 1e-7
assert abs(gauss_ci["alpha"] - brute_alpha) < 1e-4
# finite fields leave a remainder of tenth order in F and amplify rounding
assert abs(gauss_ci["gamma"] - brute_gamma) < 0.02
assert leak < 1e-8                       # only L = 0 and L = 2 are reached
assert abs(gauss_ci["D"] - brute_d) < 1e-3
assert abs(gauss_hf["alpha"] - rhf_alpha) < 1e-4
assert abs(gauss_hf["gamma"] - rhf_gamma) < 0.02
assert abs(gauss_hf["pair"] + gauss_hf["s"] - rhf_gamma_no_d) < 0.02

# ---------- worked example: helium in Laguerre functions ----------
count, zeta = 12, 2.0
count_b, zeta_b = 10, 2.3
atom = laguerre_atom(count, zeta, 5)
hf = coupled_hf(atom)
ci = full_ci(atom, [1, 2, 3, 4, 5])
other = laguerre_atom(count_b, zeta_b, 3)
hf_b, ci_b = coupled_hf(other), full_ci(other, [3])[3]
best = ci[5]

assert abs(hf["gamma"] - hf_b["gamma"]) < 0.05
assert abs(ci[3]["gamma"] - ci_b["gamma"]) < 0.05
assert abs(hf["gamma"] - 36) < 0.5
assert abs(best["gamma"] - 43.1) < 0.2
assert abs(best["gamma"] - ci[4]["gamma"]) < 0.1

a0 = constants.physical_constants["Bohr radius"][0]
hartree = constants.physical_constants["Hartree energy"][0]
si = constants.e**4 * a0**4 / hartree**3

print("All values in atomic units unless another unit is shown")
print(f"Laguerre basis: {count} functions per l, exponent {zeta:.1f} per bohr")
print("COUPLED HARTREE-FOCK")
print(f"energy E0 = {hf['E']:.6f} hartree")
print(f"orbital energy = {hf['eps']:.6f} hartree")
print(f"alpha = {hf['alpha']:.5f}")
print(f"norm <phi1|phi1> = {hf['n1']:.5f}")
print(f"gamma, phi1-phi1 pair term = {hf['pair']:.3f}")
print(f"gamma, s orbital channel = {hf['s']:.3f}")
print(f"gamma, d orbital channel = {hf['d']:.3f}")
print(f"gamma, total = {hf['gamma']:.3f}")
print("FULL CI, by highest orbital l")
for lmax, q in ci.items():
    print(f"lmax {lmax}: E0 = {q['E']:.6f} hartree, alpha = {q['alpha']:.5f}")
    print(f"   gamma_S = {q['S']:.3f}, gamma_D = {q['D']:.3f}, "
          f"gamma = {q['gamma']:.3f}")
print("FULL CI, details at lmax 5")
print(f"norm <psi1|psi1> = {best['norm']:.5f}")
print(f"excited S states, sum = {best['Ssum']:.3f}")
print(f"renormalization term = {best['ren']:.3f}")
print(f"D share of gamma = {100*best['D']/best['gamma']:.1f} percent")
print(f"gamma, CI minus HF = {best['gamma']-hf['gamma']:.3f}")
print(f"CI excess over HF = {100*(best['gamma']/hf['gamma']-1):.1f} percent")
print(f"gamma HF in SI = {hf['gamma']*si:.4e} C^4 m^4 J^-3")
print(f"gamma CI in SI = {best['gamma']*si:.4e} C^4 m^4 J^-3")
print(f"SECOND RADIAL BASIS: {count_b} per l, exponent {zeta_b:.1f} per bohr")
print(f"gamma HF = {hf_b['gamma']:.3f}; gamma CI, lmax 3 = {ci_b['gamma']:.3f}")
print("SMALL GAUSSIAN BASIS 6s4p2d: formula against independent road")
print(f"CI energy: {gauss_ci['E']:.7f} and {brute_e:.7f} hartree")
print(f"CI gamma: {gauss_ci['gamma']:.4f} and finite field {brute_gamma:.4f}")
print(f"CI gamma_D: {gauss_ci['D']:.4f} and L^2 projection {brute_d:.4f}")
print(f"HF gamma: {gauss_hf['gamma']:.4f} and finite field {rhf_gamma:.4f}")
print(f"HF pair + s: {gauss_hf['pair']+gauss_hf['s']:.4f} and finite field "
      f"without d {rhf_gamma_no_d:.4f}")
print("every check passed")
```

Output:

```
All values in atomic units unless another unit is shown
Laguerre basis: 12 functions per l, exponent 2.0 per bohr
COUPLED HARTREE-FOCK
energy E0 = -2.861680 hartree
orbital energy = -0.917956 hartree
alpha = 1.32223
norm <phi1|phi1> = 0.31299
gamma, phi1-phi1 pair term = -5.444
gamma, s orbital channel = 22.467
gamma, d orbital channel = 19.011
gamma, total = 36.034
FULL CI, by highest orbital l
lmax 1: E0 = -2.900487 hartree, alpha = 1.36869
   gamma_S = 18.952, gamma_D = 2.037, gamma = 20.988
lmax 2: E0 = -2.902714 hartree, alpha = 1.38308
   gamma_S = 18.387, gamma_D = 24.808, gamma = 43.196
lmax 3: E0 = -2.903239 hartree, alpha = 1.38370
   gamma_S = 18.340, gamma_D = 24.860, gamma = 43.200
lmax 4: E0 = -2.903404 hartree, alpha = 1.38379
   gamma_S = 18.323, gamma_D = 24.855, gamma = 43.178
lmax 5: E0 = -2.903461 hartree, alpha = 1.38384
   gamma_S = 18.317, gamma_D = 24.853, gamma = 43.170
FULL CI, details at lmax 5
norm <psi1|psi1> = 0.70805
excited S states, sum = 30.075
renormalization term = -11.758
D share of gamma = 57.6 percent
gamma, CI minus HF = 7.135
CI excess over HF = 19.8 percent
gamma HF in SI = 2.2469e-63 C^4 m^4 J^-3
gamma CI in SI = 2.6918e-63 C^4 m^4 J^-3
SECOND RADIAL BASIS: 10 per l, exponent 2.3 per bohr
gamma HF = 36.034; gamma CI, lmax 3 = 43.200
SMALL GAUSSIAN BASIS 6s4p2d: formula against independent road
CI energy: -2.8978098 and -2.8978098 hartree
CI gamma: 32.7734 and finite field 32.7734
CI gamma_D: 16.1666 and L^2 projection 16.1666
HF gamma: 26.8998 and finite field 26.8998
HF pair + s: 15.4358 and finite field without d 15.4358
every check passed
```
